# Doubly resonant second-harmonic generation in a three-subband well, and its symmetry zero, part 2

Light polarized along $z$, $F(t)=F_\omega e^{-i\omega t}+F_\omega^* e^{i\omega t}$, drives a quantum well with subbands $E_1<E_2<E_3$ and real envelopes $\varphi_n$. We ask how symmetry affects its second harmonic, $P_{2\omega}=\varepsilon_0\chi F_\omega^2$, and where the model fails.

The electron charge is $-e$, $N$ the volume density, $z_{mn}$ the dipole elements and $E_{mn}=E_m-E_n$. The density matrix $\rho$ has unit trace; without light it is $\rho^0$, diagonal with fractions $n_1,n_2,n_3$. It obeys

$$i\hbar\dot\rho_{mn}=E_{mn}\rho_{mn}+eF(t)[z,\rho]_{mn}-i\Gamma_{mn}(\rho-\rho^0)_{mn}. \tag{1}$$

Its first-order part $r_{mn}e^{-i\omega t}$ has

$$r_{mn}=-\frac{eF_\omega z_{mn}(n_n-n_m)}{E_{mn}-\hbar\omega-i\Gamma_{mn}}. \tag{2}$$

Near double resonance, dropping non-resonant terms gives

$$\boxed{\chi=-\frac{e^3N}{\varepsilon_0}\,
\frac{z_{13}z_{32}z_{21}}{D_{31}}
\left[\frac{n_1-n_2}{D_{21}}-\frac{n_2-n_3}{D_{32}}\right]} \tag{3}$$

with $D_{21}=E_{21}-\hbar\omega-i\Gamma_{21}$, $D_{32}=E_{32}-\hbar\omega-i\Gamma_{32}$ and $D_{31}=E_{31}-2\hbar\omega-i\Gamma_{31}$. With all electrons in level 1, the peak is

$$\chi_0=\frac{e^3N}{\varepsilon_0}\,\frac{z_{13}z_{32}z_{21}}{\Gamma_{21}\Gamma_{31}}. \tag{4}$$

Mirroring the well reverses the sign of the dipole product. For a potential $V(z)$ and position-dependent mass $m$, the envelopes obey

$$-\frac{\hbar^2}{2}\left(\frac{\varphi'}{m}\right)'+V\varphi=E\varphi .$$

We have just shown that two bound solutions with the same $E$ are proportional.

The example is a step well: a 6 nm deep GaAs part, then towards positive $z$ a 5 nm AlGaAs step of height 93.7 meV, between 350 meV barriers. The constant mass is $m^*=0.067$ electron masses. Here $\hbar\omega=E_{21}=E_{32}=114.7$ meV, and $|z_{12}|=2.11$, $|z_{23}|=3.02$, $|z_{31}|=0.478$ nm, with signed product $-3.04$ nm³. Each 30 nm period holds $4\times10^{11}$ electrons per cm², so $N=1.33\times10^{23}$ m⁻³. With $\Gamma=5$ meV for every coherence, $\chi_0=-2.9\times10^5$ pm/V.

Q: Now use the symmetry.

A: Let $V$ and $m$ be symmetric about $z=c$. If $\varphi_n(z)$ solves the equation, so does $\varphi_n(2c-z)$ with the same energy. By what we have just shown, it is a multiple of the original:

$$\varphi_n(2c-z)=p_n\varphi_n(z).$$

Reflecting twice restores the function, so $p_n^2=1$ and $p_n=\pm1$. This is the parity.

For $m\ne n$, measure the dipole from the centre with $u=z-c$:

$$z_{mn}=\int\varphi_m(c+u)\,u\,\varphi_n(c+u)\,du .$$

Replace $u$ by $-u$. The factor $u$ changes sign, while the limits of integration, once put back in order, do not. With the parity relation,

$$z_{mn}=-\int\varphi_m(c-u)\,u\,\varphi_n(c-u)\,du=-p_mp_nz_{mn}. \tag{6}$$

Multiply this relation for the three sides of the loop:

$$z_{12}z_{23}z_{31}=(-1)^3p_1^2p_2^2p_3^2\;z_{12}z_{23}z_{31}
=-z_{12}z_{23}z_{31}.$$

A number equal to its own negative is zero:

$$\boxed{z_{12}z_{23}z_{31}=0\quad\text{for an inversion-symmetric well.}}$$

Q: Which of the three factors is zero?

A: By (6), an element vanishes when its two states have equal parity. There are two parities and three states, so at least two states agree. For the lowest three we can say which. By the oscillation theorem they have zero, one and two nodes. An even state has nodes in mirror pairs. It cannot have one at the centre, because its slope is zero there as well and it would vanish everywhere. So an even state has an even number of nodes. An odd state has its mirror pairs plus a node at the centre. The parities are therefore $+,-,+$, and $z_{31}=0$.

In physical terms, the light can still drive the coherence up the ladder, $1\to2\to3$. What is missing is the dipole between 3 and 1 that would radiate at $2\omega$.

Q: Show me that this is not just a weakly coupled ladder.

A: I rearranged the layers into a symmetric well: 2.5 nm of step material, the 6 nm deep part, and another 2.5 nm of step material, with the step height held at 93.7 meV. Then $|z_{12}|=2.17$ nm and $|z_{23}|=2.91$ nm, almost the same as before. But $|z_{31}|$ is $6\times10^{-14}$ nm, which is zero to rounding error.

Q: In the first half you kept one term and discarded others. Perhaps those survive in the symmetric well.

A: They cancel too. Take coordinates from the centre and suppose $\rho(t)$ solves (1) for the field $F(t)$. Consider the matrix $\rho'_{mn}=p_mp_n\rho_{mn}$. The energy and relaxation terms keep their form, and $\rho^0$ is unchanged because it is diagonal. In the commutator, (6) with $z$ measured from the centre holds for diagonal elements as well, so each $z_{mk}$ contributes $-p_mp_k$. Hence $\rho'$ solves the same equation with $-F(t)$. Its mean position is

$$\sum_{mn}z_{nm}p_mp_n\rho_{mn}=-\sum_{mn}z_{nm}\rho_{mn}.$$

Reversing the field thus reverses the displacement. A second-order displacement is unchanged when the field is reversed, so it must be zero. The choice of origin does not matter, because the trace of $\rho$ is constant. Numerically, with 40 states, the second-order response of the symmetric well was $2\times10^{-14}$ of that of the step well at the same photon energy.

Q: GaAs itself has no centre of inversion. Does a symmetric GaAs well produce no second harmonic at all?

A: That would claim too much. The theorem concerns the envelope states and their intersubband dipoles. The host crystal retains its own second-order susceptibility, roughly a few hundred pm/V in GaAs, whatever the shape of the well. Whether it contributes depends on the polarization: in a well grown along the cube axis [001], a field purely along $z$ induces no second-order polarization in the host, while other field directions can.

The condition is also stricter than symmetric layer widths. The mass profile, the potential of any static field and the charge of the dopants must be symmetric. Nor does the proof run backwards: I have not shown that a zero product implies a symmetric well.

Q: What happens if I apply a voltage to the symmetric well?

A: The static field breaks the symmetry. Reversing it produces the mirrored well, so the product is odd in the field and, for a smooth dependence, starts linearly unless the linear coefficient happens to vanish. For the well above, with potential energy rising towards positive $z$, it was $-0.0195$ nm³ at 5 kV/cm and $-0.0387$ nm³ at 10 kV/cm. The larger value is about one per cent of the product in the step well. For these layers, built-in asymmetry is far more effective than a field of this size.

Q: Return to the step well. You used one constant mass, although electrons in GaAs become heavier at higher energy.

A: That is the most serious error in the example. A two-band estimate is

$$m(E,z)=m^*\,\frac{E+E_g+\Delta_v(z)}{E_g},$$

where $E_g=1500$ meV is a rough gap and $\Delta_v$ is the valence-band offset, taken as half of $V(z)$. The mass thus grows with the energy above the local valence edge, and it is also larger at the band edge of the barrier.

In the same layers the spacings become $E_{21}=106.7$ and $E_{32}=96.9$ meV. At the old photon energy, the detunings are $106.7-114.7=-8.0$ meV for one photon and $203.5-229.5=-26.0$ meV for two. With unchanged dipoles the ratio to the peak is

$$\frac{\Gamma^2}{|D_{21}D_{31}|}=\frac{5^2}{\sqrt{8.0^2+5^2}\,\sqrt{26.0^2+5^2}}=0.10 .$$

In the resonant formula (3), the susceptibility thus falls to a tenth. So far from resonance the discarded terms count as well: with them, and the same dipoles, the three-state response is only about 0.06 of its peak.

Q: Then the design is useless.

A: No, but it needs a different pump. In the same layers, a photon energy of 102.4 meV leaves detunings of only about 4.3 meV for one photon and $-1.3$ meV for two. With unchanged dipoles the ratio to the peak is then about 0.7. The step can be retuned as well. With the energy-dependent mass, equal spacings return at a step height of 78.7 meV on the grid used (78.8 meV by exact layer matching), with both equal to 100.6 meV. The dipole product there, still computed with constant-mass envelopes, is $-2.88$ nm³, five per cent smaller in modulus than before. With the states of the two-band model itself, including their valence-band part, the product is $-2.67$ nm³, twelve per cent smaller. The mass correction therefore moves the resonance by more than its width, but lowers the dipole product only by about an eighth.

It also makes the subbands slightly non-parallel. The constant-mass Fermi energy at zero temperature is 14.3 meV. In the original layers, at the Fermi wavevector, $E_{21}$ is lower by 1.4 meV and $E_{32}$ by 1.1 meV. Two photons see the sum, 2.5 meV, which is half of $\Gamma$.

Q: The electrons also repel one another, and you treated them as independent.

A: In a mean-field treatment, the oscillating charge acts back on the transition. Let $n_s$ be the sheet density and $X=\rho_{21}+\rho_{12}$. The oscillating electron density is $n_sX\varphi_1\varphi_2$. With $C(z)=\int_{-\infty}^z\varphi_1\varphi_2\,dz'$, Gauss's law gives a field $-(en_s/\varepsilon)XC$. An electron's potential energy $U$ has slope $e$ times the field:

$$U'=-\frac{e^2n_s}{\varepsilon}XC .$$

Since $C'=\varphi_1\varphi_2$ and $C$ vanishes on both sides of the well, integration by parts gives

$$U_{21}=\int C'U\,dz=-\int CU'\,dz=\Delta X,\qquad
\Delta=\frac{e^2n_s}{\varepsilon}S,\quad S=\int C^2dz .$$

With all electrons in level 1 and damping left out, $U_{21}$ enters (1) like the matrix element of the light field:

$$i\hbar\dot\rho_{21}=E_{21}\rho_{21}+\Delta X,\qquad
i\hbar\dot\rho_{12}=-E_{21}\rho_{12}-\Delta X .$$

Let $Y=\rho_{21}-\rho_{12}$. The sum and difference are $i\hbar\dot X=E_{21}Y$ and $i\hbar\dot Y=(E_{21}+2\Delta)X$. Differentiating the first and inserting the second shows that $X$ oscillates with energy

$$\tilde E_{21}=\sqrt{E_{21}^2+2E_{21}\Delta}.$$

Here $S=0.562$ nm. With relative permittivity 13, $e^2n_s/\varepsilon=5.57$ meV/nm, so $\Delta=3.13$ meV. The transition moves up by 3.1 meV, a little over half of $\Gamma$. The value 13 is the static permittivity. An oscillation at 115 meV is too fast for the lattice vibrations to follow, and the high-frequency value of about 10.9 raises the shift to 3.7 meV.

The static charge matters as well. With donors spread evenly through the 11 nm well, the bent potential gives $E_{21}=111.9$ and $E_{32}=115.1$ meV. Other doping positions give other shifts, some larger than $\Gamma$: with the donors confined to the 5 nm step, $E_{21}$ falls by about 7 meV.

Q: At room temperature some electrons are not in the lowest subband. And could they leak into the next well?

A: At 300 K the fractions are 0.984, 0.015 and 0.0002. For equal spacings and widths the response is multiplied by $n_1-2n_2+n_3=0.954$, a loss of five per cent with $\Gamma$ held at 5 meV. This counts the populations only and assumes parallel subbands. At 300 K the thermal energy of 26 meV exceeds the Fermi energy, so the non-parallel subbands matter more. In the retuned well with the energy-dependent mass, $E_{31}$ is lower by about 5 meV on average. For independent electrons with $\Gamma=5$ meV at each wavevector, the best response is then only 0.54 of the peak for parallel subbands, against 0.96 at 4 K. A measured linewidth already contains this spread. Tunnelling is weaker still. Two wells one period apart split level 3, the most weakly bound of the three, by 0.12 meV.

Q: Can I make the harmonic as strong as I like by increasing the pump?

A: No. A coherence obeys $|\rho_{31}|\le\sqrt{\rho_{11}\rho_{33}}\le\tfrac12$, and the same holds for the other pairs, so the oscillating dipole of three levels is bounded. Well before that limit, strong pumping changes the populations and $|\chi|$ falls, so the harmonic grows more slowly than $F_\omega^2$. I integrated (1) in time, with populations returning to $\rho^0$ in 1 ps. At $F_\omega=1$ kV/cm, $|\chi|$ is 0.92 of its weak-field value, and at 3 kV/cm it is 0.60. The intensity is half of $n_r\varepsilon_0c$ times the squared peak field $2F_\omega$, or $2n_r\varepsilon_0cF_\omega^2$. For refractive index $n_r=3.3$, the two fields mean 18 and 158 kW/cm². The lifetime is a rough value, and the reductions of $|\chi|$ at these intensities depend on it.

The pump is also absorbed. Its linear polarization is $-eNz_{12}r_{21}$. With (2) at resonance this gives

$$\mathrm{Im}\,\chi^{(1)}=\frac{e^2N|z_{12}|^2}{\varepsilon_0\Gamma_{21}}=2.14 .$$

The intensity decays over $n_rc/(\omega\,\mathrm{Im}\,\chi^{(1)})=2.7$ µm if the light fills the doped layers and is polarized along $z$. The resonance that enlarges $\chi$ thus also limits the length over which it can be used.

Q: How near is all this to a real device?

A: GaAs/AlGaAs step wells pumped near 10 µm, in the range of carbon dioxide lasers, are a real case. The widths, barrier, density and linewidth used here are rough typical values for it, and I see none far out of range. The model's peak is about a thousand times the rough bulk value for GaAs. Real wells break the constant-mass assumption first. It costs a factor of ten or more if layers and photon energy are held fixed. If the step is retuned, the pump must move to 100.6 meV, or 12.3 µm, which is outside the usual range of carbon dioxide lasers. The loss is then far smaller: twelve per cent of the dipole product with two-band states, to which the non-parallel subbands add a broadening that is slight at low temperature and considerable at 300 K. For donors spread evenly through the well the charge shifts are each smaller than $\Gamma$. Other doping positions can exceed it, so a layer design should include them together with the mass. The linewidth needs equal care: if both widths were 10 meV instead of 5 meV, the peak would fall to a quarter. The remaining figures are in the numerical output below.

## Calculated quantities

```
hbar^2/2m* = 568.7 meV nm^2
widths deep, step = 6.0, 5.0 nm; barrier 350 meV
mass 0.067; half-width 5.0 meV; period 30.0 nm
sheet density 4.0e+11 cm^-2
volume density 1.333e+17 cm^-3
step height for equal spacing = 93.72 meV
E1, E2, E3 = [ 55.97 170.7  285.44] meV
E by layer matching = [ 55.97 170.71 285.46] meV
photon energy 114.73 meV
pump wavelength 10.81 um
|z12|, |z23|, |z31| = 2.106, 3.021, 0.478 nm
product z12 z23 z31 = -3.040 nm^3
product by layer matching = -3.040 nm^3
mirrored well product = 3.040 nm^3
peak chi = -2.934e-07 m/V = -2.934e+05 pm/V
|chi|/peak at photon detuning 2.5 meV = 0.632
|chi|/peak at photon detuning 5.0 meV = 0.316
|chi|/peak at photon detuning 10.0 meV = 0.108
symmetric well E = [ 48.47 168.51 299.9 ] meV
symmetric |z12|, |z23| = 2.174, 2.913 nm
symmetric |z31| = 5.6e-14 nm
symmetric |product| = 3.6e-13 nm^3
smooth symmetric well, largest |product| = 1.1e-10 nm^3
symmetric/step well, 40-state response = 1.8e-14
symmetric well at 5, 10 kV/cm: product = -0.0195, -0.0387 nm^3
time integration vs second order, rel. error = 1.7e-04
resonant formula error, scale 0.01, 0.001 = 1.04e-03, 1.04e-04
all 3-state terms / resonant, modulus = 0.998
40-state response / resonant, modulus = 0.998
two-band mass: E21, E32 = [106.66  96.86] meV
two-band mass: |chi|/peak at old photon = 0.100
two-band mass: retuned step = 78.7 meV
retuned E21, E32 = [100.61 100.61] meV
retuned product (parabolic states) = -2.879 nm^3
Fermi energy (parabolic, 0 K) = 14.29 meV
E21, E32 change at Fermi wavevector = [-1.36 -1.1 ] meV
300 K fractions n1, n2, n3 = 0.9844, 0.0154, 0.00018
300 K |chi|/cold = 0.954
depolarization length S = 0.562 nm
depolarization shift of E21 = 3.09 meV
band bending: E21, E32 = [111.88 115.13] meV
level-3 splitting, two wells = 0.120 meV
F = 1 kV/cm, 17.5 kW/cm^2: |chi|/weak = 0.922
F = 3 kV/cm, 157.7 kW/cm^2: |chi|/weak = 0.601
Im chi1 at pump = 2.14
pump absorption length = 2.65 um
```
